Why three-dimensional ALDA fails for intersubband plasmons in narrow quantum wells

**Question.** Electrons fill the lowest subband of a quantum well. When the well is narrowed at fixed sheet density, the adiabatic local density approximation (ALDA), built on the three-dimensional electron gas, puts the intersubband charge plasmon below the Kohn-Sham transition between the same two subbands. What in the approximation causes this, at what width does it set in, and is the low plasmon really an error?

**The model**

The well has hard walls at z = 0 and z = L. At zero temperature it holds N electrons per unit area, unpolarized, all in subband 1, and uniform in the plane. The donors lie outside, arranged symmetrically, so that their fields cancel inside the well. Both subbands have the same in-plane mass, and the excitation carries no in-plane momentum. Effective Hartree units are used: the mass m* and the dielectric constant ε are absorbed in the length a* and the energy Ha*. With u = πz/L the subband orbitals are

φ₁ = √(2/L) sin u,  φ₂ = √(2/L) sin 2u,

and their bare spacing is 3π²/(2L²). The Fermi energy is πN, so subband 2 stays empty while NL² < 3π/2.

**The mechanism: a hole of the wrong shape**

Exchange surrounds each electron with a hole that contains one missing electron. The local approximation gives this hole the shape it has in a uniform gas of density n ≈ N/L: a sphere of radius about (L/N)^(1/3). Its potential at the electron is of order −(N/L)^(1/3), which grows without limit as L → 0.

In a narrow well such a sphere does not fit, because (L/N)^(1/3) exceeds L once L is well below N^(−1/2). The true hole must spread in the plane, over a distance of order N^(−1/2). Its potential stays of order −N^(1/2), and it hardly depends on z, since moving the electron by less than L barely changes its distance from most of the hole. The local potential and its response instead follow the rapid variation of n(z).

The divergence does not come from a kernel that grows as the well narrows. Differentiating the exchange energy density −(3/4)c n^(4/3), with c = (3/π)^(1/3), twice gives

f_x(n) = −(c/3) n^(−2/3).

At fixed N and at a fixed scaled position z/L inside the well, this vanishes as L^(2/3) when the well narrows. At the walls, where n = 0, it is singular at every width, but φ₁²φ₂² vanishes there fast enough to make the product harmless. The plasmon, however, feels the matrix element ∫φ₁²φ₂² f_x dz, and the overlap ∫φ₁²φ₂² dz grows as 1/L. The product grows as L^(−1/3).

**From the kernel to the plasmon**

Let a potential δv(z) cos Ωt act on the Kohn-Sham electrons, with v₁₂ = ∫φ₁φ₂ δv dz and transition energy ω. To first order each electron acquires an amplitude in φ₂, relative to φ₁, of the form a e^(−iΩt) + b e^(iΩt). The Schrödinger equation gives

a = v₁₂/[2(Ω − ω)],  b = −v₁₂/[2(Ω + ω)].

The density change is 2N(a + b)φ₁φ₂ cos Ωt, that is,

δn = N φ₁φ₂ v₁₂ · 2ω/(Ω² − ω²) · cos Ωt.

A free oscillation has no external drive: δv is produced by δn through the Hartree and exchange-correlation kernels. Taking the 1-2 matrix element of that condition and cancelling v₁₂ gives

Ω² = ω² + 2ωN(S_H + S_xc).

Here S_H and S_xc are the matrix elements of the two kernels between φ₁φ₂ and itself. Other subbands have been left out. The plasmon lies below the Kohn-Sham transition when S_H + S_xc < 0. For a weak coupling, Ω − ω ≈ N(S_H + S_xc).

**The Hartree part**

A uniform charged sheet has the potential −2π|z − z'|, up to a constant. Let ρ = φ₁φ₂ and F(z) = ∫₀ᶻ ρ dz'. Orthogonality makes F vanish at both walls. With the step function θ,

|z − z'| = ∫ds [θ(s − z) − θ(s − z')]².

In the expanded square the terms with a single θ vanish after integration, because ρ has no net charge. The cross term gives −2∫F² ds, so

S_H = 4π ∫F² dz.

From 2 sin u sin 2u = cos u − cos 3u,

ρ = (cos u − cos 3u)/L,  F = [sin u − (1/3) sin 3u]/π.

Hence ∫F² dz = (L/2π²)(1 + 1/9) = 5L/(9π²), and

S_H = 20L/(9π).

The Hartree term raises the plasmon, but it weakens as the charge has less room to be displaced.

**The local exchange part**

With n = Nφ₁²,

S_x = −(c/3) N^(−2/3) ∫|φ₁|^(2/3) φ₂² dz.

Put s = sin u. Then φ₂² = 8s²(1 − s²)/L. Let I(p) be the average of s^p over the well. The integral becomes

8(2/L)^(1/3) [I(8/3) − I(14/3)].

Integration by parts gives I(p + 2) = I(p)(p + 1)/(p + 2), hence I(14/3) = (11/14) I(8/3). The bracket is (3/14) I(8/3), and the integral is (12/7)(2/L)^(1/3) I(8/3). Using the gamma-function form of I(8/3), define

P = c·2^(1/3) I(8/3) = (6/π)^(1/3) Γ(11/6)/[√π Γ(7/3)] = 0.5530.

Then

N S_x = −(4/7) P (N/L)^(1/3).

**The critical width**

The two parts cancel when

20NL/(9π) = (4/7) P (N/L)^(1/3).

Multiplying by L^(1/3)/N^(1/3) and by 9π/20 gives (L√N)^(4/3) = 9πP/35, so

L_c √N = (9πP/35)^(3/4) = 0.5465.

Below L_c the exchange-only ALDA plasmon lies under the Kohn-Sham transition. Neither m* nor ε enters this product: Hartree and exchange both scale with the Coulomb strength, and the mass drops out of their balance.

The mean density N/L has the Wigner-Seitz radius r_s = [3L/(4πN)]^(1/3). At the crossing,

L_c/r_s = (4π/3)^(1/3) (L_c√N)^(2/3) = 1.08.

The order of the levels thus changes when the well is about as wide as the radius of the sphere holding one electron. A sphere of that radius is almost twice as wide as the well.

Correlation moves the crossing a little. At high density the correlation energy per electron behaves as A ln r_s, with A = (1 − ln 2)/π² ≈ 0.031. Its kernel is then −A/(3n), and its contribution to N S_xc is −(A/3)∫φ₂² dz = −A/3, about −10 mHa*. This limit is approached slowly: for N = 0.1 a*⁻² and L between 0.25 and 4 a* the contribution is −7 to −8 mHa*. It stays finite as L → 0, while exchange diverges. Correlation strengthens the attraction and so increases L_c.

The two-subband crossing remains unique. One can write N S_xc = ∫φ₂² n f_xc(n) dz. Narrowing the well raises n at each scaled position z/L, and |n f_xc| was tested to increase with n between 10⁻⁶ and 10⁴ per a*³. The attraction therefore weakens with growing L while S_H grows.

**Is a plasmon below the Kohn-Sham transition an error?**

Not by itself, because the local potential has already moved the Kohn-Sham transition. For narrow wells first-order perturbation theory gives the size of this effect. The exchange potential is −c n^(1/3), and it changes the gap by

−cN^(1/3) ∫(φ₂² − φ₁²)|φ₁|^(2/3) dz.

The φ₂ integral is known from above. The other is ∫|φ₁|^(8/3) dz = 2(2/L)^(1/3) I(8/3). The change is therefore −P(N/L)^(1/3)(12/7 − 2) = +(2/7)P(N/L)^(1/3): the potential binds φ₁ more strongly than φ₂.

For the Hartree potential, v_H'' = −4πNφ₁² with φ₁² = (1 − cos 2u)/L, and symmetry about the centre gives

v_H = −(2πN/L)(z − L/2)² − (NL/π) cos 2u + constant.

It is weighted with φ₂² − φ₁² = (cos 2u − cos 4u)/L. Since ∫(z − L/2)² cos(2mu) dz = L³/(2π²m²), the first term gives −2πNL[1/(2π²) − 1/(8π²)] = −3NL/(4π). The second gives −NL/(2π). Altogether

ω − 3π²/(2L²) ≈ (2/7)P(N/L)^(1/3) − 5NL/(4π).

Adding N(S_H + S_x), with 20/9 − 5/4 = 35/36, gives the plasmon:

Ω − 3π²/(2L²) ≈ −(2/7)P(N/L)^(1/3) + 35NL/(36π).

Half of the kernel's downward push cancels the upward push of the potential. The other half survives. A self-consistent calculation with many subbands, at L = 0.1 a* and N = 0.1 a*⁻², gives exchange-only shifts of +0.1541 and −0.1549 Ha*. The two formulas agree with them within the tested 0.5 per cent.

The surviving term diverges in absolute energy. Relative to the spacing, which grows as L^(−2), it vanishes as L^(5/3). Ω² stays positive in this limit, so the failure is a wrong shift and not an instability.

In a parabolic well of frequency ω₀ the cancellation is complete. The charge density can swing rigidly, and in ALDA its Hartree and exchange-correlation potentials travel with it. They exert no net force on it, so the oscillation has frequency ω₀. The exchange terms show how this comes about. With z in units of ω₀^(−1/2) from the centre, φ₂² = 2z²φ₁², and the weight |φ₁|^(8/3) is proportional to exp(−4z²/3), for which the mean of 2z² is 3/4. Let M₀ = ∫|φ₁|^(8/3) dz. The potential raises the gap by −cN^(1/3)(3/4 − 1)M₀ = cN^(1/3)M₀/4. The kernel lowers the plasmon by (c/3)N^(1/3)(3/4)M₀, the same amount.

For ω₀ = 20 Ha* and N = 0.1 a*⁻², the self-consistent calculation with correlation gives a Kohn-Sham gap of 20.087 Ha* and a plasmon at 20.000 Ha*. This plasmon lies below the gap and is at the right frequency. To convict ALDA in the hard-wall well, one needs a reference in which potential and kernel belong together.

**The reference: exact exchange**

Work to first order in the Coulomb interaction, and let M electrons occupy an area 𝒜, so that N = M/𝒜. Define

V_abcd(q) = (2π/q) ∫∫φ_aφ_b(z) e^(−q|z−z'|) φ_cφ_d(z') dz dz'.

At q = 0 the infinite constant is dropped, which leaves integrals W_abcd of −2π|z − z'|. In particular V₁₂₁₂(0) = S_H.

The uniform dipole field lifts every electron with equal amplitude. The state it creates is

|C⟩ = M^(−1/2) Σ_kσ c†_(2kσ) c_(1kσ)|0⟩.

Equal masses make every term cost the same bare energy. The expectation energy of |C⟩ is the first-order centroid of the vertical 1→2 charge excitation. Its interaction terms have these origins:

- The lifted electron sees the mean charge from a new orbital: N(W₂₂₁₁ − W₁₁₁₁).
- The transition dipoles act on one another: N S_H.
- The electron loses its exchange energy in subband 1, gains exchange with the electrons left there, and is attracted by the hole. These give +V₁₁₁₁, −V₁₂₁₂ and −V₂₂₁₁, for equal spins.

Averaged over the occupied states, the last group is

(2/(M𝒜)) Σ_kk' [V₁₁₁₁ − V₁₂₁₂ − V₂₂₁₁](|k − k'|),

where k and k' run over the occupied states of one spin.

The Kohn-Sham gap must be taken with the exchange potential of the same theory. With one subband, φ₁² = n/N, so the exchange energy E_x = −(1/𝒜) Σ_kk' V₁₁₁₁ is an explicit functional of n. It is quadratic in φ₁², and its variation brings a factor 2:

v_x(z) = −(2/(M𝒜)) Σ_kk' (2π/q) ∫e^(−q|z−z'|) φ₁²(z') dz',  q = |k − k'|.

This potential changes the gap by (2/(M𝒜)) Σ_kk' [V₁₁₁₁ − V₂₂₁₁]. Subtracting it, and the Hartree change of the gap, leaves

Ω_C − ω_KS = N S_H − (2/(M𝒜)) Σ_kk' V₁₂₁₂(|k − k'|).

The last term, with its minus sign, is the exact-exchange counterpart of N S_x, and its size can be bounded. In terms of the Fourier transform ρ̃ of φ₁φ₂,

V₁₂₁₂(q) = ∫(dκ/2π) 4π|ρ̃(κ)|²/(κ² + q²).

This is positive and decreases with q, so it is at most S_H. There are (M/2)² pairs k, k', and the subtracted term is at most (2/(M𝒜))(M²/4)S_H = N S_H/2. Therefore

Ω_C − ω_KS ≥ N S_H/2 = 10NL/(9π).

At first order in the interaction, the centroid of the charge excitation lies above the exact-exchange Kohn-Sham transition at every width for which one subband is filled. The ALDA crossing in the hard-wall well has no counterpart there.

The formula was tested on ten electrons in a periodic square of side 10 a*, with L = 1 a*. The full two-body operator was applied to explicit determinants, and the Kohn-Sham part was found by varying the density numerically. Both routes give 0.041349 Ha*.

**The narrow limit of the reference**

For qL ≪ 1,

(2π/q) e^(−q|z−z'|) = 2π/q − 2π|z − z'| + πq|z − z'|² − …

The first term cancels between V₁₁₁₁ and V₂₂₁₁, and it drops out of V₁₂₁₂ by orthogonality. The second does not depend on q, so exchange removes half of each Hartree term. The total shift from the bare spacing becomes

(N/2)(W₂₂₁₁ − W₁₁₁₁ + S_H) = (N/2)(−5L/(4π) + 20L/(9π)) = 35NL/(72π).

The determinant calculation at L = 0.01 a* gives 1.002 times this law. Against the bare spacing, then, the reference moves up by an amount that vanishes with L, while ALDA moves down by an amount that diverges.

The third term is the first to make the energy shift depend on k, and it is of order L². Through order L, therefore, |C⟩ is an eigenstate of the first-order interaction among vertical excitations, and the centroid is the position of a sharp line. In the ten-electron system the spread of the shifts over k fell by a factor of 3.94 when L was halved from 0.1 to 0.05 a*.

**Numbers for one sheet density**

Take N = 0.1 a*⁻², with the round parameters m* = 0.07 electron masses and ε = 12. Then a* = 9.07 nm, Ha* = 13.2 meV and N = 1.2 × 10¹¹ cm⁻². The exchange formula gives

L_c = 0.5465/√0.1 = 1.728 a*.

With correlation (Perdew-Wang 1992 fit, used throughout) the two-subband value is 1.807 a*. Self-consistent orbitals and the coupling to higher subbands change it to 1.806 a*, or 16.4 nm.

This last change is small because the couplings are small against the level spacing: at L_c, N S_H is about 0.1 Ha* and the bare spacing about 5 Ha*. The change also shrinks with rising density. In the exchange-only problem both NL and (N/L)^(1/3) scale as √N at L_c, while the level spacings scale as N, so the effect of the neglected mixing falls as N^(−1/2). The exchange formula differs from the full exchange-only crossing by 4.8 × 10⁻⁴ of L_c at N = 0.1, and by 4.8 × 10⁻⁵ at N = 10, the expected factor of ten.

At L = 1 a* the Hartree term is 20 × 0.1/(9π) = 0.0707 Ha*. ALDA exchange contributes −(4/7) × 0.553 × 0.1^(1/3) = −0.1467 Ha*, and correlation brings the local total to −0.1544 Ha*. The sum is −0.084 Ha*. The self-consistent calculation agrees and places the plasmon 1.11 meV below the Kohn-Sham transition. Exact exchange contributes only −0.0291 Ha*, which leaves 0.0707 − 0.0291 ≈ +0.042 Ha*: the centroid lies 0.55 meV above its transition.

The trend with width separates the two theories. Between L = 4 and 0.25 a*, f_x at the centre of the well shrinks from −2.42 to −0.38 Ha* a*³. Over the same range the ALDA exchange shift grows from −92 to −233 mHa*, while the exact-exchange shift falls from −71 to −8 mHa*.

The critical width is not where ALDA and the reference begin to disagree. At L = 2 a* the ALDA plasmon is still above its transition, by 18 mHa*, while the reference gives 141.5 − 48.7 = 92.8 mHa*. These two numbers start from different Kohn-Sham gaps, so their difference is not the error of the plasmon. Measured from the bare spacing, which both theories share, the ALDA plasmon is shifted by almost nothing (an accidental cancellation: +0.04 mHa* with this correlation fit, between −0.02 and +0.17 mHa* with other common fits) and the first-order reference by about +40 mHa*. The crossing marks the width at which a disagreement already present changes the order of the levels. Most of it is already present at exchange level: without correlation the ALDA shift is −58.2 + 61.9 = +3.7 mHa*, against +40 mHa* for the reference, and local correlation adds only about −4 mHa*. How far correlation would move the reference itself is not determined here.

**Where the argument stops**

The reference leaves out correlation. The in-plane spacing parameter here is 1/√(πN) = 1.8, which is not small, so 0.55 meV shows the sign and scale of the shift at exchange level and is not a prediction for a real well. Equal in-plane masses are a further idealization. In a GaAs-like conduction band the second subband is heavier, and at L = 1 a* this changes the transition energy between k = 0 and the Fermi edge by roughly 0.6 meV, as much as the shift itself. The first-order shifts also need N S_H ≪ ω. At L = 4 a* that ratio is about 0.3, and they are only estimates.

The value of L_c depends on the hard walls. With barriers of 250 meV and the same mass everywhere, the ALDA crossing at N = 0.1 a*⁻² moves from 16.4 nm to about 13 nm. The limit L → 0 also belongs to hard walls. With finite barriers the lowest orbital leaks out of a very narrow well, so its density stops rising, and the second bound subband disappears. The divergence is then cut off. What remains is a condition for distrust: a three-dimensional local kernel should not be relied on for the shift between the Kohn-Sham transition and the plasmon when the layer's width is comparable to, or smaller than, the Wigner-Seitz radius of its own density. The plasmon itself can still come out right, as in the parabolic well, where the errors of potential and kernel cancel. The numerical output gives the shifts at the other widths.

Table of computed values

```
Units: a* = effective Bohr radius, Ha* = effective Hartree
mass ratio 0.07, dielectric constant 12.0
a* = 9.072 nm, Ha* = 13.228 meV
N = 0.1 a*^-2 = 1.215e+11 cm^-2
P = 0.55302 (pure number)
L_c sqrt(N), exchange formula = 0.54645
L_c exchange formula = 1.7280 a*
L_c exchange, full Casida = 1.7272 a*
L_c with correlation, two subbands = 1.8071 a*
L_c with correlation, full Casida = 1.8061 a*
the same in nm = 16.38 nm
3D Wigner-Seitz radius at exchange L_c = 1.6038 a*
L_c / Wigner-Seitz radius = 1.0774
relative error of L_c formula, N=0.1: 4.83e-04
relative error of L_c formula, N=10: 4.80e-05
Shifts N*S in mHa*, hard-wall orbitals, f_x at centre in Ha* a*^3
L/a*  Hartree  ALDA-x  ALDA-xc  exact-x  f_x
0.25    17.68  -232.84  -241.06    -8.40   -0.381
0.50    35.37  -184.81  -192.76   -15.99   -0.605
1.00    70.74  -146.68  -154.35   -29.06   -0.960
2.00   141.47  -116.42  -123.78   -48.68   -1.524
4.00   282.94   -92.40   -99.45   -71.43   -2.419
Self-consistent LDA/ALDA with correlation, Ha*
L/a*  bare spacing  KS gap  plasmon  plasmon-gap
0.50   59.21763   59.29428   59.13666   -0.15762
1.00   14.80441   14.84203   14.75808   -0.08395
2.00    3.70110    3.68314    3.70114    0.01800
4.00    0.92528    0.81590    1.00004    0.18414
L=1 a*: ALDA plasmon-gap = -1.110 meV
L=1 a*: exact-exchange centroid-gap = 0.551 meV
L=0.1 a*, exchange only, shifts from bare spacing:
  KS gap 0.15405 Ha*, plasmon -0.15492 Ha*
Parabolic well, bare frequency 20.0 Ha*:
  KS gap 20.08656 Ha*, plasmon 20.00000 Ha*
Ten-electron determinants, L=1 a*, side 10.0 a*:
  centroid-gap 0.041349 Ha*, formula 0.041349 Ha*
  total shift / narrow-limit law at L=0.01 a*: 1.0019
  row-sum spread ratio on halving L: 3.942
```
